\section*{Normal strain of a coherent silicon-germanium film on silicon (001)}

\section{Problem}

A film of Si$_{0.7}$Ge$_{0.3}$ has been grown coherently on a thick Si(001) wafer: every lattice plane of the wafer continues into the film, without misfit dislocations. The top surface of the film is free. Find the strain of the film along its normal, measured from the film's own relaxed lattice.

Take the lattice parameter of the alloy from Vegard's law, that is, by linear interpolation between $a_{\rm Si}=5.4310$ and $a_{\rm Ge}=5.6580\,\text{\AA}$. For the elastic response of the film use the constants of silicon, $C_{11}=166$, $C_{12}=64$ and $C_{44}=80$ GPa. These are rounded room-temperature inputs, apart from the more precisely known $a_{\rm Si}$. Tension counts as positive. The wafer is thick enough to stay flat and unstrained, and thermal strain is neglected.

\section{A tempting solution}

The relaxed film has the lattice parameter
\begin{equation}
a_f=0.7\,a_{\rm Si}+0.3\,a_{\rm Ge}=3.8017+1.6974=5.4991\,\text{\AA}.
\end{equation}
Coherence forces its in-plane period to equal that of the wafer, $a_s=a_{\rm Si}$. The in-plane strain, the same along both cube axes in the plane, is therefore
\begin{equation}
p=\frac{a_s-a_f}{a_f}=-\frac{0.0681}{5.4991}=-1.238\,\%.
\label{eq:p}
\end{equation}
The film is squeezed from two sides, and the displaced material has to go somewhere. It can move only upwards, so the cell grows in height until its volume is restored. With $q$ for the normal strain,
\begin{equation}
(1+p)^2(1+q)=1
\quad\Rightarrow\quad
q\simeq-2p=2.48\,\%
\end{equation}
to first order in the strains.

A comparison with the wafer may seem to support this. As shown below, the vertical lattice parameter of the film exceeds that of silicon by about 2.2\,\%, which is not far from 2.48\,\%.

\section{Where it fails}

The in-plane strain (\ref{eq:p}) is right, and so is the sign of $q$. The fault is the conservation of volume. The number of atoms is conserved, but their spacing can change, and a crystal under pressure does lose volume. What fixes the height of the cell is a condition on force: nothing pulls or pushes on the free surface.

The proposed state violates that condition. For strains along the cube axes, Hooke's law gives the normal stress
\begin{equation}
\sigma_{zz}=C_{11}q+C_{12}(p+p)=C_{11}q+2C_{12}p .
\label{eq:szz}
\end{equation}
Inserting $q=-2p$ yields
\begin{equation}
\sigma_{zz}=-2p\,(C_{11}-C_{12})
=0.02477\times102\ \text{GPa}\simeq2.5\ \text{GPa}.
\end{equation}
Something would have to pull on the surface with 2.5 GPa to hold the film at that height. Without such a pull the film shrinks along its normal.

The apparent support from the wafer compares two different quantities. The 2.48\,\% refers to the relaxed film, the 2.2\,\% to silicon.

\section{Solution}

\subsection{Energy and the free surface}

Let $x,y,z$ be the cube axes, with $z$ along the normal. The elastic energy density of a cubic crystal is
\begin{align}
U={}&\tfrac12C_{11}\left(e_{xx}^2+e_{yy}^2+e_{zz}^2\right)
+C_{12}\left(e_{xx}e_{yy}+e_{yy}e_{zz}+e_{zz}e_{xx}\right)\nonumber\\
&+2C_{44}\left(e_{xy}^2+e_{yz}^2+e_{zx}^2\right),
\label{eq:U}
\end{align}
where the $e_{ij}$ are tensor strains, so that a shear strain is half the change of the angle between two axes. Coherence fixes $e_{xx}=e_{yy}=p$ and $e_{xy}=0$. The other three components are free to adjust. The shears $e_{yz}$ and $e_{zx}$ enter only through positive squares, so the minimum has both equal to zero. What remains, with $e_{zz}=q$, is
\begin{equation}
U=\tfrac12C_{11}(2p^2+q^2)+C_{12}(p^2+2pq).
\end{equation}
No external force does work when the surface moves, so $q$ minimises $U$ at fixed $p$:
\begin{equation}
\frac{\partial U}{\partial q}=C_{11}q+2C_{12}p=0 .
\end{equation}
The left side is the stress (\ref{eq:szz}), so minimum energy and zero traction are the same condition. The second derivative is $C_{11}>0$, which confirms a minimum. Hence
\begin{equation}
q=-R\,p,\qquad R=\frac{2C_{12}}{C_{11}} .
\label{eq:q}
\end{equation}
For silicon $R=128/166=0.7711$, and
\begin{equation}
q=0.7711\times1.238\,\%=0.955\,\%.
\end{equation}
The normal strain is tensile, about $+0.95\,\%$. Relaxing the full stiffness tensor over all three free strain components gives the same value, as the numerical output shows.

The film is thus stretched along a direction in which it carries no stress. The stretch is the Poisson response to the in-plane compression. To see this, load the crystal along $z$ alone and write $e_{xx}=e_{yy}=-\nu e_{zz}$. The vanishing lateral stress requires
\begin{equation}
0=C_{11}e_{xx}+C_{12}(e_{yy}+e_{zz})
=\left[-(C_{11}+C_{12})\nu+C_{12}\right]e_{zz},
\end{equation}
so $\nu=C_{12}/(C_{11}+C_{12})=64/230=0.278$. Then $1-\nu=C_{11}/(C_{11}+C_{12})$, and the quotient $\nu/(1-\nu)$ equals $C_{12}/C_{11}$. Equation (\ref{eq:q}) becomes
\begin{equation}
q=-\frac{2\nu}{1-\nu}\,p .
\end{equation}
The tempting answer $q=-2p$ is the limit $\nu\to\tfrac12$, in which $C_{12}$ approaches $C_{11}$: the crystal then resists a change of volume far more strongly than a stretch along a cube axis at constant volume. The shear constant $C_{44}$ plays no part in this limit. For $\nu\to0$ the film would keep its relaxed height. Silicon lies between these limits.

\subsection{Volume and in-plane stress}

To first order the relative change of volume is
\begin{equation}
2p+q=2p\left(1-\frac{C_{12}}{C_{11}}\right)=-1.52\,\% .
\end{equation}
The extra height makes up for less than half of the area lost in the plane.

The in-plane stress follows from Hooke's law with $q$ inserted:
\begin{align}
\sigma_{xx}&=C_{11}p+C_{12}(p+q)\nonumber\\
&=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)p\nonumber\\
&=180.7\ \text{GPa}\times(-0.01238)\simeq-2.24\ \text{GPa}.
\end{align}
The third term in the bracket is the relief gained because the film may expand upwards. Without it the modulus would be $C_{11}+C_{12}=230$ GPa.

\subsection{The same film measured against silicon}

The lattice parameter of the strained film along the normal is
\begin{equation}
c=a_f(1+q)=5.4991\times1.00955=5.5516\,\text{\AA}.
\end{equation}
To refer it to the wafer, use $a_fq=-R(a_s-a_f)=R(a_f-a_s)$, which follows from (\ref{eq:p}) and (\ref{eq:q}). Then
\begin{equation}
\frac{c-a_s}{a_s}=\frac{(a_f-a_s)+a_fq}{a_s}
=(1+R)\,\frac{a_f-a_s}{a_s}
=1.7711\times1.254\,\%=2.22\,\% .
\end{equation}
This number contains two contributions: the alloy has a larger relaxed lattice than silicon, and the film is stretched beyond that lattice. Only the second is the strain asked for. With the tempting first-order value $q=-2p$, $c$ would be $5.4991\times1.02477=5.635\,\text{\AA}$, which is 3.8\,\% above silicon. Compared on the same footing, the two solutions are far apart.

\section{A second case: the (111) wafer}

The ratio $2C_{12}/C_{11}$ belongs to the (001) surface. Suppose the same film lies on Si(111), with unit normal $\mathbf n=(1,1,1)/\sqrt3$. The in-plane strain is again $p$ in every direction of the plane. Shears that tilt the normal vanish by symmetry: such a shear is described by a vector in the plane, and the threefold rotation about $\mathbf n$ leaves no such vector unchanged except zero. The strain tensor is
\begin{equation}
e_{ij}=p\,(\delta_{ij}-n_in_j)+q\,n_in_j,\qquad n_in_j=\tfrac13 .
\end{equation}
In the cube axes all diagonal elements equal $e=(2p+q)/3$ and all off-diagonal ones equal $s=(q-p)/3$. Equation (\ref{eq:U}) then gives
\begin{equation}
U=\tfrac32(C_{11}+2C_{12})e^2+6C_{44}s^2 .
\end{equation}
Since $\partial e/\partial q=\partial s/\partial q=\tfrac13$, the minimum obeys
\begin{equation}
(C_{11}+2C_{12})\,e+4C_{44}\,s=0 .
\end{equation}
Multiplying by 3 and collecting the terms in $q$ and $p$,
\begin{equation}
(C_{11}+2C_{12}+4C_{44})\,q=-2p\,(C_{11}+2C_{12}-2C_{44}),
\end{equation}
and therefore
\begin{equation}
q_{111}=-2p\,\frac{C_{11}+2C_{12}-2C_{44}}{C_{11}+2C_{12}+4C_{44}}
=2\times1.238\,\%\times\frac{134}{614}=0.54\,\% .
\label{eq:q111}
\end{equation}
For an elastically isotropic film, $2C_{44}=C_{11}-C_{12}$. The numerator becomes $3C_{12}$, the denominator $3C_{11}$, and (\ref{eq:q}) returns. In silicon $2C_{44}=160$ GPa exceeds $C_{11}-C_{12}=102$ GPa. The fraction in (\ref{eq:q111}) falls as $C_{44}$ rises, so the (111) film stretches less than the (001) film. The orientation of the wafer is therefore part of the problem, even though the misfit does not depend on it.

\section{How far the number can be trusted}

Three idealisations can be varied one at a time.

\textbf{Elastic constants.} The film is an alloy, not silicon. Interpolating linearly towards germanium, with $C_{11}=129$ and $C_{12}=48$ GPa, gives 154.9 and 59.2 GPa for the film, and $q=0.946\,\%$. Both constants fall by similar factors, so their ratio hardly moves.

\textbf{Vegard's law.} The real alloy has a slightly smaller lattice parameter than the linear law predicts, by roughly a few thousandths of an \aa ngstr\"om. A trial lowering of $a_f$ by $0.005\,\text{\AA}$ changes $p$ to $-1.148\,\%$ and $q$ to $0.89\,\%$. The shift is small against $a_f$ but not against the difference $a_f-a_s=0.068\,\text{\AA}$, which sets the strain.

\textbf{Linear elasticity.} At strains of one percent, quadratic terms may show. For an estimate, replace each normal strain $e$ in the energy by the Green strain $\eta=e+e^2/2$, which is half the relative change of a squared length, and keep the same constants. Minimising with respect to $q$ gives
\begin{equation}
(1+q)\left[C_{11}\left(q+\tfrac12q^2\right)
+2C_{12}\left(p+\tfrac12p^2\right)\right]=0 .
\end{equation}
The first factor is not zero, so the bracket must vanish. Dividing it by $C_{11}/2$ and adding 1 to both sides,
\begin{equation}
(1+q)^2=1-R\,(2p+p^2),\qquad
q=\sqrt{1-R\,(2p+p^2)}-1=0.944\,\% .
\end{equation}
A Keating model of tetrahedral bonds, with energy terms for bond lengths and bond angles and its ratio $C_{12}/C_{11}$ matched to silicon, relaxes to the same value. In that test the two sublattices were free to shift against each other, and the shift vanished within the numerical tolerance. The agreement is to be expected: for strains along the cube axes and without a shift, the Keating energy is itself quadratic in the Green strains. It therefore checks the algebra, not the choice of energy. Real silicon has third-order elastic constants of its own, so the difference of 0.01 percentage points belongs to this form of energy and is not a correction to apply.

Of these three trial changes, the lowered lattice parameter shifts $q$ most. The value $0.95\,\%$ is the answer of Vegard's law with linear elasticity, and the strain in a real film of this composition is likely to be somewhat lower.

Other conditions limit the result more severely. If the film is thick enough for misfit dislocations to form and they relieve a fraction $\rho$ of the misfit equally in both in-plane directions, the mean in-plane strain is $(1-\rho)p$. By linearity the mean normal strain is then $(1-\rho)q$. Near the edge of a patterned film the side walls are free as well, the in-plane strain is no longer fixed at $p$, and (\ref{eq:q}) does not apply there. If the relaxed film has a smaller lattice than the wafer, $p$ is positive and the same formula gives a contraction along the normal.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Ge fraction x: 0.3
Si lattice parameter: 5.4310 angstrom
Ge lattice parameter (input): 5.6580 angstrom
Si C11, C12, C44 (input): 166, 64, 80 GPa
Ge C11, C12 (input): 129, 48 GPa
Vegard film lattice parameter: 5.4991 angstrom
film minus Si lattice parameter: 0.0681 angstrom
in-plane strain p: -1.238 percent
elastic ratio R = 2 C12/C11: 0.7711
Poisson ratio, cube axes: 0.2783
normal strain q, formula: 0.955 percent
normal strain q, full tensor: 0.955 percent
film parameter c along normal: 5.5516 angstrom
misfit relative to Si: 1.254 percent
normal strain relative to Si: 2.221 percent
first-order volume change 2p+q: -1.522 percent
q if volume were conserved, -2p: 2.477 percent
biaxial modulus (001): 180.7 GPa
in-plane stress: -2.237 GPa
largest normal traction: 0.0e+00 GPa
normal strain, (111) film: 0.540 percent
interpolated C11, C12: 154.9, 59.2 GPa
q, interpolated constants: 0.946 percent
trial lowering of film parameter: 0.005 angstrom
p, lowered film parameter: -1.148 percent
q, lowered film parameter: 0.886 percent
q, finite-strain formula: 0.944 percent
q, relaxed Keating model: 0.944 percent
Keating C12/C11, finite differences: 0.38554
input C12/C11: 0.38554
Keating -q/p at p = -0.01 percent: 0.7710
\end{verbatim}
